# Why the Valence Splitting of CuCl Is Inverted: a program that tests the result

```python
"""
Spin-orbit splitting of the zinc-blende valence top at Gamma, p-d model.
Result under test: Delta = E(Gamma8) - E(Gamma7)
    = (3/2) * ((1 - w) * zeta_p - w * zeta_d)   to first order,
with sign change at w_c = zeta_p / (zeta_p + zeta_d).
w      : d weight of the spin-free antibonding p-t2 state
zeta_p : spin-orbit constant of the anion p shell (operator zeta L.S)
zeta_d : spin-orbit constant of the cation d shell
offset : E_d - E_p, with the t2 d level as zero of energy
W      : p-t2 coupling at Gamma; all energies in eV
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq

# Rough, round parameters in the regime of CuCl
ZETA_P, ZETA_D = 0.07, 0.10
OFFSET = 2.5
V_SIGMA, V_PI = -1.0, 0.5
ROUGH_SPLITTING = -0.07

# ---- angular momentum from rotations of vectors and tensors ----
l_p = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    l_p[a, b, c] = -1j
    l_p[a, c, b] = 1j

unit = np.eye(3)


def sym(u, v):
    return (np.outer(u, v) + np.outer(v, u)) / np.sqrt(2)


ex, ey, ez = unit
d_tensors = [sym(ey, ez), sym(ez, ex), sym(ex, ey),
             np.diag([1.0, -1.0, 0.0]) / np.sqrt(2),
             np.diag([-1.0, -1.0, 2.0]) / np.sqrt(6)]
l_d = np.array([[[np.sum(ta * (lk @ tb - tb @ lk)) for tb in d_tensors]
                 for ta in d_tensors] for lk in l_p])
assert np.allclose(sum(m @ m for m in l_p), 2 * np.eye(3))
assert np.allclose(sum(m @ m for m in l_d), 6 * np.eye(5))
assert np.allclose(l_d[0] @ l_d[1] - l_d[1] @ l_d[0], 1j * l_d[2])
# the t2 block of L is minus the p matrices
assert np.allclose(l_d[:, :3, :3], -l_p)
# L has no elements inside the e pair
assert np.allclose(l_d[:, 3:, 3:], 0)

spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])
so_p = sum(np.kron(l_p[k], spin[k]) for k in range(3))
so_d = sum(np.kron(l_d[k], spin[k]) for k in range(3))
t2_levels = np.linalg.eigvalsh(so_d[:6, :6])
p_levels = np.linalg.eigvalsh(so_p)
assert np.allclose(p_levels, [-1] * 2 + [0.5] * 4)
assert np.allclose(t2_levels, [-0.5] * 4 + [1] * 2)
assert np.allclose(np.linalg.eigvalsh(so_d), [-1.5] * 4 + [1] * 6)

# ---- p-d coupling at Gamma: sum over four tetrahedral bonds ----
coupling = np.zeros((3, 5))
for bond in [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]:
    n = np.array(bond) / np.sqrt(3)
    e1 = np.cross(n, ez)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    d_sigma = np.sqrt(1.5) * (np.outer(n, n) - unit / 3)
    for strength, p_vec, d_ten in [(V_SIGMA, n, d_sigma),
                                   (V_PI, e1, sym(n, e1)),
                                   (V_PI, e2, sym(n, e2))]:
        coupling += strength * np.outer(
            p_vec, [np.sum(d_ten * t) for t in d_tensors])
W = 4 / 3 * V_SIGMA - 8 / (3 * np.sqrt(3)) * V_PI
assert np.allclose(coupling[:, :3], W * np.eye(3))
assert np.allclose(coupling[:, 3:], 0)

# ---- operator that separates Gamma7 (-1) from Gamma8 (+1/2) ----
label_d = np.zeros((10, 10), complex)
label_d[:6, :6] = -so_d[:6, :6]
label_d[6:, 6:] = 0.5 * np.eye(4)
label = block_diag(so_p, label_d)
label_values, label_vectors = np.linalg.eigh(label)
gamma7 = label_vectors[:, label_values < -0.5]
gamma8 = label_vectors[:, label_values > 0]
assert gamma7.shape[1] == 4 and gamma8.shape[1] == 12


def spin_free(offset, e_level=0.0):
    h = np.diag([-offset] * 3 + [0.0] * 3 + [e_level] * 2)
    h[:3, 3:] = coupling
    h[3:, :3] = coupling.T
    return h


def hamiltonian(offset, zp=ZETA_P, zd=ZETA_D, e_level=0.0):
    return (np.kron(spin_free(offset, e_level), np.eye(2))
            + block_diag(zp * so_p, zd * so_d))


def splitting(offset, zp=ZETA_P, zd=ZETA_D, e_level=0.0, overlap=0.0):
    h = hamiltonian(offset, zp, zd, e_level)
    metric = np.eye(8)
    metric[:3, 3:6] = metric[3:6, :3] = overlap * np.eye(3)
    metric = np.kron(metric, np.eye(2))
    tops = []
    for basis in (gamma8, gamma7):
        hb = basis.conj().T @ h @ basis
        sb = basis.conj().T @ metric @ basis
        tops.append(eigh(hb, sb, eigvals_only=True)[-1])
    return tops[0] - tops[1]


def d_weight(offset):
    vectors = np.linalg.eigh(spin_free(offset))[1]
    return np.sum(np.abs(vectors[3:, -1]) ** 2)


def first_order(w, zp=ZETA_P, zd=ZETA_D):
    return 1.5 * ((1 - w) * zp - w * zd)


def second_order_terms(offset, zp=ZETA_P, zd=ZETA_D):
    gap = np.sqrt(offset ** 2 + 4 * W ** 2)
    w = 0.5 * (1 + offset / gap)
    top = 0.5 * (gap - offset)
    from_e = 1.5 * w * zd ** 2 / top
    from_bonding = -0.75 * w * (1 - w) * (zp + zd) ** 2 / gap
    return from_e, from_bonding


# ---- symmetry, block forms and order of levels ----
for offset in (-6.0, -1.0, OFFSET):
    h = hamiltonian(offset, e_level=-0.2)
    assert np.allclose(h @ label, label @ h)
    block7 = [[-offset - ZETA_P, W], [W, ZETA_D]]
    mix = np.sqrt(1.5) * ZETA_D
    block8 = [[-offset + ZETA_P / 2, W, 0],
              [W, -ZETA_D / 2, mix], [0, mix, -0.2]]
    small = np.sort(np.concatenate([
        np.repeat(np.linalg.eigvalsh(block7), 2),
        np.repeat(np.linalg.eigvalsh(block8), 4)]))
    assert np.allclose(small, np.linalg.eigvalsh(h), atol=1e-10)
top_six = np.linalg.eigvalsh(hamiltonian(OFFSET))[-6:]
assert np.ptp(top_six[4:]) < 1e-10 and np.ptp(top_six[:4]) < 1e-10
assert top_six[4] - top_six[3] > 0.01          # doublet on top: inverted
normal_six = np.linalg.eigvalsh(hamiltonian(-6.0))[-6:]
assert np.ptp(normal_six[2:]) < 1e-10
assert normal_six[2] - normal_six[1] > 0.01    # quartet on top: normal

# ---- first-order law against diagonalization at weak coupling ----
for offset in (-5.0, -1.0, 0.0, 1.0, OFFSET):
    gap = np.sqrt(offset ** 2 + 4 * W ** 2)
    assert abs(d_weight(offset) - 0.5 * (1 + offset / gap)) < 1e-12
    s = 1e-4
    slope = splitting(offset, s * ZETA_P, s * ZETA_D) / s
    assert abs(slope - first_order(d_weight(offset))) < 5e-6

# ---- remainder after second order must scale as the cube ----
remainders = []
for s in (0.02, 0.01):
    zp, zd = s * ZETA_P, s * ZETA_D
    estimate = (first_order(d_weight(OFFSET), zp, zd)
                + sum(second_order_terms(OFFSET, zp, zd)))
    remainders.append(splitting(OFFSET, zp, zd) - estimate)
cube_ratio = remainders[0] / remainders[1]
assert 7.5 < cube_ratio < 8.5

# ---- critical weight ----
w_critical = ZETA_P / (ZETA_P + ZETA_D)
weak_root = brentq(lambda x: splitting(x, 0.01 * ZETA_P, 0.01 * ZETA_D),
                   -4, 2, xtol=1e-12)
assert abs(d_weight(weak_root) - w_critical) < 2e-4
full_root = brentq(splitting, -4, 2, xtol=1e-12)
w_full = d_weight(full_root)
offset_critical = (abs(W) * (2 * w_critical - 1)
                   / np.sqrt(w_critical * (1 - w_critical)))
assert abs(d_weight(offset_critical) - w_critical) < 1e-12
shift_estimate = (sum(second_order_terms(offset_critical))
                  / (1.5 * (ZETA_P + ZETA_D)))
assert abs(w_full - w_critical - shift_estimate) < 5e-4

scan = np.linspace(-20, 20, 82)
signs = np.sign([splitting(x) for x in scan])
assert signs[0] > 0 and np.count_nonzero(np.diff(signs)) == 1
# the d spin-orbit term is the cause: without it no inversion occurs
assert all(splitting(x, zd=0.0) > 0 for x in scan)

# bare d shell without ligand splitting: Gamma7 and Gamma8 coincide
bare_d = np.linalg.eigvalsh(ZETA_D * so_d)
bare_spread = np.ptp(bare_d[-6:])
assert bare_spread < 1e-12

# overlap leaves the critical ratio of squared coefficients unchanged
OVERLAP = 0.10
overlap_root = brentq(lambda x: splitting(
    x, 1e-3 * ZETA_P, 1e-3 * ZETA_D, overlap=OVERLAP), -4, 4, xtol=1e-12)
c_p, c_d = eigh([[-overlap_root, W], [W, 0.0]],
                [[1, OVERLAP], [OVERLAP, 1]])[1][:, -1]
overlap_ratio = c_d ** 2 / c_p ** 2
assert abs(overlap_ratio - ZETA_P / ZETA_D) < 1e-3

# ---- worked example ----
w = d_weight(OFFSET)
levels = np.linalg.eigvalsh([[-OFFSET, W], [W, 0.0]])
delta1 = first_order(w)
from_e, from_bonding = second_order_terms(OFFSET)
delta2 = delta1 + from_e + from_bonding
delta_full = splitting(OFFSET)
delta_no_e = splitting(OFFSET, e_level=-1e5)
assert abs(delta2 - delta_full) < 1e-3
assert delta_full > delta_no_e                 # e mixing opposes inversion
assert abs(delta_no_e - delta1 - from_bonding) < 2e-4
w_inferred1 = ((ZETA_P - ROUGH_SPLITTING / 1.5) / (ZETA_P + ZETA_D))
inferred_root = brentq(lambda x: splitting(x) - ROUGH_SPLITTING,
                       full_root, OFFSET)
w_inferred = d_weight(inferred_root)

print("INPUTS (rough, round values)")
print(f"zeta_p = {ZETA_P:.2f} eV, zeta_d = {ZETA_D:.2f} eV")
print(f"D = E_d - E_p = {OFFSET:.1f} eV")
print(f"V_sigma = {V_SIGMA:.1f} eV, V_pi = {V_PI:.1f} eV")
print("SPIN-FREE STATE (d level = 0)")
print(f"W = {W:.4f} eV")
print(f"E+ = {levels[1]:.4f} eV, E- = {levels[0]:.4f} eV")
print(f"G = E+ - E- = {levels[1] - levels[0]:.4f} eV")
print(f"d weight w = {w:.4f}")
print("SPLITTING Delta = E(Gamma8) - E(Gamma7)")
print(f"pure p, 1.5 zeta_p = {1.5 * ZETA_P:.4f} eV")
print(f"pure t2, -1.5 zeta_d = {-1.5 * ZETA_D:.4f} eV")
print(f"p part = {1.5 * (1 - w) * ZETA_P:.4f} eV")
print(f"d part = {-1.5 * w * ZETA_D:.4f} eV")
print(f"first order = {delta1:.4f} eV")
print(f"second order from e = {from_e:+.4f} eV")
print(f"second order from bonding t2 = {from_bonding:+.4f} eV")
print(f"through second order = {delta2:.4f} eV")
print(f"full 16x16 = {delta_full:.4f} eV = {1000 * delta_full:.1f} meV")
print(f"full, e level removed = {delta_no_e:.4f} eV")
print(f"remainder ratio on halving zeta = {cube_ratio:.2f}")
print("CRITICAL d WEIGHT")
print(f"first order w_c = {w_critical:.4f}")
print(f"D at first-order w_c = {offset_critical:.4f} eV")
print(f"estimated second-order shift = {shift_estimate:+.4f}")
print(f"full model w_c = {w_full:.4f} at D = {full_root:.4f} eV")
print("TABLE: D (eV), w, first order (eV), full (eV)")
for offset in (-6.0, -3.0, -1.0, 0.0, 1.0, 2.5):
    wt = d_weight(offset)
    print(f"{offset:5.1f} {wt:.4f} {first_order(wt):+.4f} "
          f"{splitting(offset):+.4f}")
print("WEIGHT INFERRED FROM A ROUGH SPLITTING")
print(f"rough CuCl splitting used = {ROUGH_SPLITTING:.2f} eV")
print(f"w: first order {w_inferred1:.3f}, full {w_inferred:.3f}")
print("NEGLECTED EFFECTS")
for shift in (-0.3, 0.3):
    print(f"e level moved {shift:+.1f} eV: Delta = "
          f"{splitting(OFFSET, e_level=shift):.4f} eV")
print(f"p-t2 overlap {OVERLAP:.2f}: Delta = "
      f"{splitting(OFFSET, overlap=OVERLAP):.4f} eV")
print(f"critical c_d^2/c_p^2 with overlap = {overlap_ratio:.3f}")
print(f"zeta_p/zeta_d = {ZETA_P / ZETA_D:.3f}")
WEIGHT_4P, ZETA_4P = 0.05, 0.03
shift_4p = WEIGHT_4P * (1.5 * ZETA_4P - delta1)
print(f"Cu 4p: assumed weight {WEIGHT_4P:.2f}, zeta {ZETA_4P:.2f} eV")
print(f"Cu 4p shift of Delta = {shift_4p:+.4f} eV")
for factor in (0.8, 1.2):
    print(f"zeta_d x {factor:.1f}: first-order w_c = "
          f"{ZETA_P / (ZETA_P + factor * ZETA_D):.3f}")
print(f"bare d shell: Gamma8-Gamma7 distance = {abs(bare_spread):.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough, round values)
zeta_p = 0.07 eV, zeta_d = 0.10 eV
D = E_d - E_p = 2.5 eV
V_sigma = -1.0 eV, V_pi = 0.5 eV
SPIN-FREE STATE (d level = 0)
W = -2.1031 eV
E+ = 1.1966 eV, E- = -3.6966 eV
G = E+ - E- = 4.8931 eV
d weight w = 0.7555
SPLITTING Delta = E(Gamma8) - E(Gamma7)
pure p, 1.5 zeta_p = 0.1050 eV
pure t2, -1.5 zeta_d = -0.1500 eV
p part = 0.0257 eV
d part = -0.1133 eV
first order = -0.0876 eV
second order from e = +0.0095 eV
second order from bonding t2 = -0.0008 eV
through second order = -0.0790 eV
full 16x16 = -0.0789 eV = -78.9 meV
full, e level removed = -0.0884 eV
remainder ratio on halving zeta = 7.97
CRITICAL d WEIGHT
first order w_c = 0.4118
D at first-order w_c = -0.7541 eV
estimated second-order shift = +0.0048
full model w_c = 0.4165 at D = -0.7125 eV
TABLE: D (eV), w, first order (eV), full (eV)
 -6.0 0.0906 +0.0819 +0.0818
 -3.0 0.2097 +0.0515 +0.0516
 -1.0 0.3844 +0.0070 +0.0079
  0.0 0.5000 -0.0225 -0.0203
  1.0 0.6156 -0.0520 -0.0476
  2.5 0.7555 -0.0876 -0.0789
WEIGHT INFERRED FROM A ROUGH SPLITTING
rough CuCl splitting used = -0.07 eV
w: first order 0.686, full 0.714
NEGLECTED EFFECTS
e level moved -0.3 eV: Delta = -0.0808 eV
e level moved +0.3 eV: Delta = -0.0757 eV
p-t2 overlap 0.10: Delta = -0.0842 eV
critical c_d^2/c_p^2 with overlap = 0.700
zeta_p/zeta_d = 0.700
Cu 4p: assumed weight 0.05, zeta 0.03 eV
Cu 4p shift of Delta = +0.0066 eV
zeta_d x 0.8: first-order w_c = 0.467
zeta_d x 1.2: first-order w_c = 0.368
bare d shell: Gamma8-Gamma7 distance = 0.0000 eV
ALL CHECKS PASSED
```
